# Office hours: interface traps with both bands contacted

**Lecturer:** We want the small-signal admittance of interface traps in a gated diode whose source, drain and body are tied together. The premises are these. Traps hold zero or one extra electron. Their density $D_{it}$, per area and energy, and the capture coefficients $c_n$, $c_p$ do not depend on energy. Carriers obey Boltzmann statistics. The tied terminals share one Fermi level $E_F$ and feed both bands without resistance. Signals vary as $e^{j\omega t}$, and $q>0$ is the elementary charge.

I write $n_s$, $p_s$ for the surface densities at rest, and

$$a=c_n n_s,\qquad b=c_p p_s,\qquad C_{it}=q^2D_{it}.$$

## Problem 1: one trap level

*A level has occupancy $f$ at rest. The surface potential changes by a small $\delta\psi$. Find the change $\delta f$.*

**Student:** Four processes change the occupancy: capture and emission, each for electrons and holes. With emission rates $e_n$ and $e_p$,

$$\frac{df}{dt}=a(1-f)-e_nf-bf+e_p(1-f).$$

That leaves two unknown emission rates.

**Lecturer:** Detailed balance fixes them. At rest the electron pair cancels and the hole pair cancels separately:

$$e_n=a\,\frac{1-f}{f},\qquad e_p=b\,\frac{f}{1-f}.$$

**Student:** The two bands might still have different quasi-Fermi levels once a signal is applied.

**Lecturer:** The tied contacts hold both levels at $E_F$. The surface densities therefore follow the potential alone. With $u=q\,\delta\psi/kT$, to first order,

$$\delta n_s=n_su,\qquad \delta p_s=-p_su.$$

Now linearise. The changed densities drive the trap with $[a(1-f)+bf]\,u$. The changed occupancy relaxes with

$$a+e_n+b+e_p=\frac{a}{f}+\frac{b}{1-f}.$$

**Student:** The hole term has a plus sign in the drive, although the hole density falls.

**Lecturer:** Hole capture empties the trap. Fewer holes mean less emptying, so both bands push the occupancy up. Setting $d/dt\to j\omega$ gives

$$j\omega\,\delta f=[a(1-f)+bf]\,u-\left(\frac{a}{f}+\frac{b}{1-f}\right)\delta f .$$

With the abbreviation $A(f)=a(1-f)+bf$, the bracket that multiplies $\delta f$ is $A/[f(1-f)]$. Hence

$$\boxed{\delta f=u\,\frac{f(1-f)\,A}{j\omega f(1-f)+A}}$$

## Problem 2: all levels together

*Sum over the trap energies and find the admittance $Y$ per area between the surface and the tied terminals.*

**Student:** Electrons arrive from source and drain, holes from the body. Which current do I count?

**Lecturer:** Their sum, because the terminals are tied. Gaining an electron and losing a hole change the trap charge by the same amount, so the sum follows from $\delta f$. The trapped charge changes by $-qD_{it}\int\delta f\,dE$. The current that enters the branch at the surface node is minus the time derivative of this charge:

$$Y=\frac{j\omega qD_{it}}{\delta\psi}\int\delta f\,dE .$$

**Student:** And $f$ depends on energy through the Fermi function.

**Lecturer:** Yes, with any degeneracy factor absorbed in the trap energy $E$:

$$f=\frac{1}{1+e^{(E-E_F)/kT}},\qquad \frac{f(1-f)}{kT}\,dE=-df .$$

The rates $a$ and $b$ belong to the surface densities and are the same for every level. Treat the band edges as infinitely far from $E_F$, so that $f$ runs from 0 to 1. Then

$$\boxed{Y=j\omega C_{it}\int_0^1\frac{a(1-f)+bf}{j\omega f(1-f)+a(1-f)+bf}\,df}$$

**Student:** I'd like a check before I trust the numerator.

**Lecturer:** Let $\omega\to0$. The fraction tends to 1 and $Y\to j\omega C_{it}$, the capacitance of traps that follow the signal completely. The fraction has no dimension, so $Y$ has the dimension of $\omega C_{it}$, as it must.

Dividing by the numerator gives a form that is easier to read:

$$Y=j\omega C_{it}\int_0^1\frac{df}{1+j\omega\tau(f)},\qquad \frac1{\tau(f)}=\frac af+\frac b{1-f}.$$

Each level is a series $RC$ branch with time constant $\tau(f)$. With $G=\mathrm{Re}\,Y$,

$$\frac G\omega=C_{it}\int_0^1\frac{\omega\tau}{1+\omega^2\tau^2}\,df .$$

## Problem 3: one band dominates

*Find $Y$ and the peak of $G/\omega$ for $b/a\to0$, and then for $a/b\to0$.*

**Student:** For $b/a\to0$ the time constant becomes $\tau=f/a$. The integral is elementary:

$$Y=j\omega C_{it}\int_0^1\frac{df}{1+j\omega f/a}=C_{it}\,a\ln\!\left(1+\frac{j\omega}{a}\right).$$

**Lecturer:** That is the Lehovec form. Its real part, with $x=\omega/a$, is

$$\frac{G}{\omega C_{it}}=\frac{\ln(1+x^2)}{2x}.$$

Setting the derivative to zero gives $\ln(1+x^2)=2x^2/(1+x^2)$. The nonzero root is $x_L=$ 1.98, and the peak height is 0.402 in units of $C_{it}$.

**Student:** On the hole side I get $\tau=(1-f)/b$. That runs backwards.

**Lecturer:** Substitute $f\to1-f$. The limits of integration swap and the minus sign of $df$ restores them. The result is the same function with $b$ in place of $a$. The dominant band sets the rate, and the shape is the same on both sides.

## Problem 4: the two rates are equal

*Evaluate $Y$ for $a=b$ and locate the peak of $G/\omega$.*

**Student:** Two exchange paths instead of one. I expect a wider spread of time constants.

**Lecturer:** Look at $\tau$ first. For $a=b$ the numerator $A$ equals $a$ for every level, so

$$\tau(f)=\frac{f(1-f)}{a}.$$

This has a flat maximum, $1/(4a)$, at $f=\tfrac12$. Levels around the Fermi level bunch near that longest time. In the Lehovec case $\tau$ has a constant slope in $f$, and no such bunching occurs.

For the integral put $z=j\omega/a$ and $v=f-\tfrac12$:

$$\int_0^1\frac{df}{1+zf(1-f)}=\int_{-1/2}^{1/2}\frac{dv}{1+z/4-zv^2}.$$

The integral is a standard inverse hyperbolic tangent, so

$$\boxed{Y=j\omega C_{it}\,\frac{4}{\sqrt{z(z+4)}}\,\operatorname{artanh}\sqrt{\frac{z}{z+4}}}$$

with principal branches for $\omega>0$.

**Student:** Where is the peak?

**Lecturer:** Maximising the real part numerically gives $\omega/a=x_S=$ 5.79 and a height of 0.431 in units of $C_{it}$. The peak is higher than the Lehovec peak, and it lies at a larger multiple of $a$.

## Problem 5: area and width

*Find the area under $G/\omega$ against $\ln\omega$ for any $a$ and $b$. Then compare the widths of the curves.*

**Student:** If the peak grows at equal rates, the area should grow too.

**Lecturer:** Do the frequency integral first, at fixed $f$. Since $d\ln\omega=d\omega/\omega$,

$$\int_0^\infty\frac{\omega\tau}{1+\omega^2\tau^2}\,\frac{d\omega}{\omega}
=\int_0^\infty\frac{\tau\,d\omega}{1+\omega^2\tau^2}=\frac\pi2 .$$

The time constant has dropped out. The remaining integral over $f$ gives 1, so

$$\boxed{\int_{-\infty}^{\infty}\frac G\omega\,d\ln\omega=\frac\pi2\,C_{it}}$$

for any ratio of the two rates.

**Student:** Then a higher peak has to be paid for elsewhere in the curve. How do I measure the width?

**Lecturer:** Divide the curve by its area and treat it as a distribution of $\ln\omega$. Each level contributes

$$\frac{\omega\tau}{1+\omega^2\tau^2}=\frac{1}{2\cosh(\ln\omega+\ln\tau)},$$

a peak centred at $-\ln\tau$. Its normalised variance is $\pi^2/4$. The variance of a mixture is the mean variance plus the variance of the centres:

$$\sigma^2=\frac{\pi^2}{4}+V,\qquad V=\operatorname{Var}(\ln\tau),\quad f\text{ uniform on }(0,1).$$

**Student:** For Lehovec, $\ln\tau=\ln f+\text{const}$. The mean of $\ln f$ is $-1$ and that of $\ln^2f$ is 2, so $V=1$.

**Lecturer:** Right. For equal rates $\ln\tau=\ln f+\ln(1-f)+\text{const}$. Each logarithm has variance 1, and we need their covariance. Expand $-\ln(1-f)=\sum_{n\ge1} f^n/n$ and use $\int_0^1f^n\ln f\,df=-1/(n+1)^2$:

$$\int_0^1\ln f\,\ln(1-f)\,df=\sum_{n=1}^\infty\frac1{n(n+1)^2}=2-\frac{\pi^2}{6}.$$

Subtracting the product of the means, which is 1, leaves the covariance $1-\pi^2/6$. It is negative, because one logarithm rises where the other falls. Therefore

$$V=2+2\left(1-\frac{\pi^2}{6}\right)=4-\frac{\pi^2}{3},\qquad \sigma^2=4-\frac{\pi^2}{12}.$$

**Student:** How far from equality does the narrowing reach?

**Lecturer:** Move $E_F$ at the surface by $\Delta$ away from the point $a=b$. One density gains a factor $e^{\Delta/kT}$ and the other loses it, so the rates differ by $e^{2\Delta/kT}$. Numerical integration of $V$ gives:

| $\Delta/kT$ | $V$ | $\sigma$ |
|---|---|---|
| 0 | 0.710 | 1.78 |
| 1 | 0.800 | 1.81 |
| 2 | 0.926 | 1.84 |
| 4 | 0.996 | 1.86 |
| Lehovec limit | 1 | 1.86 |

The width rises down the table towards the Lehovec value.

## Problem 6: a silicon gated diode across the gap

*Follow the peak of $G/\omega$ from one side of the gap to the other. Find where the curve is narrowest in the table, and what happens if it is read there with the Lehovec factors.*

**Lecturer:** The temperature is 300 K, and the gap of silicon is $E_g=$ 1.12 eV (compiled value, Wing 2021). The rest is a model. We assume effective densities of states $N_c=$ 3 × 10¹⁹ cm⁻³ and $N_v=$ 2 × 10¹⁹ cm⁻³, capture coefficients $c_n=$ 10⁻⁸ cm³/s and $c_p=$ 10⁻⁹ cm³/s, and a uniform $D_{it}=$ 10¹¹ cm⁻² eV⁻¹.

Let $\varepsilon=E_F-E_v$ at the surface. The gate voltage moves $\varepsilon$, and the rates are

$$a=c_nN_ce^{-(E_g-\varepsilon)/kT},\qquad b=c_pN_ve^{-\varepsilon/kT}.$$

**Student:** So they cross at midgap.

**Lecturer:** Set them equal and solve:

$$\varepsilon_\times=\frac{E_g}{2}+\frac{kT}{2}\ln\frac{c_pN_v}{c_nN_c}.$$

The logarithm vanishes if $c_pN_v=c_nN_c$, and then you'd be right. Here electrons have the larger product, and the crossing lies at 0.525 eV, which is 35.0 meV below midgap.

The peak frequency is $x_L/2\pi$ times the dominant rate in the Lehovec limit, and $x_S/2\pi$ times the common rate at the crossing:

| $\varepsilon$ (eV) | $a$ (s⁻¹) | $b$ (s⁻¹) | Form | Peak frequency (Hz) |
|---|---|---|---|---|
| 0.25 | 7.27 × 10⁻⁴ | 1.26 × 10⁶ | Lehovec, holes | 3.98 × 10⁵ |
| 0.40 | 0.241 | 3810 | Lehovec, holes | 1200 |
| 0.525 | 30.3 | 30.3 | equal rates | 27.9 |
| 0.70 | 2.64 × 10⁴ | 0.0348 | Lehovec, electrons | 8320 |
| 0.85 | 8.74 × 10⁶ | 1.05 × 10⁻⁴ | Lehovec, electrons | 2.75 × 10⁶ |

**Student:** You used the limit at 0.40 eV, although both bands are connected there.

**Lecturer:** Put that row's rates into the full integral at the listed frequency. It gives $G/\omega=$ 0.4025 $C_{it}$, beside 0.4024 $C_{it}$ from the limit.

**Student:** The gap is also finite. You let $f$ run from 0 to 1.

**Lecturer:** With real edges $f$ runs from $f(E_c)$ to $f(E_v)$. Equal intervals of $f$ carry equal areas, so the area loses the fraction $f(E_c)+1-f(E_v)$. At 0.25 eV, the row closest to an edge, that is 6.31 × 10⁻⁵.

**Student:** I measure at the gate, though, through the oxide.

**Lecturer:** Take a leak-free oxide of capacitance $C_{ox}$ and a measured admittance $Y_m$, both per area. The band charges follow the potential and add a capacitance $C_s$ parallel to the traps. Then

$$\left(\frac1{Y_m}-\frac1{j\omega C_{ox}}\right)^{-1}=Y+j\omega C_s .$$

The real part of the left side is $G$, whatever the value of $C_s$.

**Student:** Then I read the peak at each gate voltage and divide by the Lehovec height.

**Lecturer:** Try it at the crossing. The model has $C_{it}=$ 16.0 nF/cm², so the peak there is 6.91 nF/cm². Dividing by $q^2$ and the Lehovec height gives 1.07 × 10¹¹ cm⁻² eV⁻¹, above the density we put in. Dividing the peak angular frequency by $x_L$ gives a capture rate too large by the factor $x_S/x_L=$ 2.92.

**Student:** So the uniform density would seem to have a bump near the crossing.

**Lecturer:** It would, and the area removes it. In the model the area under $G/\omega$ against $\ln\omega$ is 25.2 nF/cm² at every $\varepsilon$ for which the band edges count as distant. Hence

$$D_{it}=\frac{2}{\pi q^2}\int_{-\infty}^{\infty}\frac{G}{\omega}\,d\ln\omega ,$$

and this needs neither the ratio of the two rates nor the position of the crossing.